# Gate leakage of a poly-Si/SiO₂/Si stack in accumulation

## Problem

An n⁺ poly-Si gate on SiO₂ of thickness $d$ = 2 nm is biased negatively by $V$ = 3 V against p-type Si, whose surface is accumulated. The temperature is $T$ = 300 K. Find the current density $J$ carried by conduction electrons, counted positive for electron flow from gate to substrate, and the share that passes over the barrier.

Model and data:

- One spin-degenerate parabolic band has the isotropic mass $m$ = 0.4 $m_0$ (assumed) in all layers.
- Energies are measured from the gate's conduction-band edge. The gate bands are flat, with Fermi level $E_F$ = 0.1 eV (assumed).
- The oxide barrier at the gate is $U_0$ = 3.1 eV (assumed) and falls linearly across the oxide.
- The Si gap is $E_g$ = 1.12 eV (300 K, compiled value listed by Wing, 2021). At the Si surface the valence-band edge is assumed to lie at the substrate Fermi level, $E_F-qV$, with $q>0$ the elementary charge.
- Tunnelling is elastic and conserves transverse momentum. The transmission $D$ follows the WKB exponential below the barrier top, and $D=1$ above it.

## Solution

**1. Current formula.** With $E=E_x+\hbar^2k_\parallel^2/2m$, the net flow is

$$J=2q\int_{k_x>0}\frac{d^3k}{(2\pi)^3}\,v_x\,D(E_x)\,[f_G(E)-f_S(E)],$$

where $f_G$ and $f_S$ are Fermi functions with levels $E_F$ and $E_F-qV$. The equal masses make $D$ depend on $E_x$ alone. Insert $v_x\,dk_x=dE_x/\hbar$ and $d^2k_\parallel=(2\pi m/\hbar^2)\,dE_\parallel$, then use

$$\int_0^\infty\frac{dE_\parallel}{1+e^{(E_x+E_\parallel-\mu)/kT}}=kT\ln\!\left[1+e^{(\mu-E_x)/kT}\right].$$

This gives the Tsu–Esaki formula

$$J=\frac{qmkT}{2\pi^2\hbar^3}\int_0^\infty D(E_x)\,S(E_x)\,dE_x,\qquad S=\ln\frac{1+e^{(E_F-E_x)/kT}}{1+e^{(E_F-qV-E_x)/kT}}.$$

The logarithm $S$ is the dimensionless supply function.

**2. Oxide voltage.** The Si conduction edge at the surface lies at $E_F-qV+E_g$, so

$$qV_{ox}=qV-E_F-E_g,$$

which gives $V_{ox}$ = 1.78 V.

**3. Transmission.** Integrating $2\sqrt{2m(U_0-qV_{ox}x/d-E_x)}/\hbar$ over the forbidden part of the oxide gives, for $E_x<U_0$,

$$D=\exp\left\{-\frac{4\sqrt{2m}\,d}{3\hbar qV_{ox}}\left[(U_0-E_x)^{3/2}-\max(U_0-qV_{ox}-E_x,0)^{3/2}\right]\right\}.$$

At the gate Fermi level, $D(E_F)$ = 7.70 × 10⁻⁹.

**4. Tunnel current.** With $\varepsilon=E_x/kT$, the part below the barrier top is

$$J_{tun}=AT^2D(E_F)\,I,\qquad A=\frac{qmk^2}{2\pi^2\hbar^3}=\frac{4\pi qmk^2}{h^3},\qquad I=\int_0^{U_0/kT}\frac{D}{D(E_F)}\,S\,d\varepsilon.$$

Here $A$ = 48.1 A/(cm² K²), which is 120 A/(cm² K²) times $m/m_0$. Numerical integration gives $I$ = 7.23, hence $J_{tun}$ = 0.241 A/cm².

**5. Over-barrier current.** Above $U_0$, $D=1$. For $U_0-E_F\gg kT$ and $qV\gg kT$, $S\approx e^{(E_F-E_x)/kT}$, and the integral gives the Richardson–Dushman law

$$J_{over}=AT^2e^{-(U_0-E_F)/kT}.$$

Its value is 1.73 × 10⁻⁴⁴ A/cm², a fraction 7.19 × 10⁻⁴⁴ of $J_{tun}$.

**Answer.** The model's conduction-electron leakage is $J$ = 0.241 A/cm², and tunnelling dominates it.